# Transport and quantum lifetimes for in-plane impurities in two dimensions: test program

```python
# RESULT UNDER TEST: for charged impurities in the plane of a degenerate 2D
# electron gas with Thomas-Fermi screening, in the Born approximation,
#   tau_t/tau_q -> 1                    for s = qTF/(2 kF) -> infinity,
#   tau_t/tau_q ~ 1/(pi s) = 2kF/(pi qTF)   for s -> 0.
# tau_t: transport lifetime, tau_q: quantum lifetime, kF: Fermi wavenumber,
# qTF: screening wavenumber, g: spin times valley degeneracy,
# F(s) = integral of 1/(s+sin(phi)) over 0..pi/2, K(s) = -dF/ds.
import numpy as np
from scipy.integrate import quad
from scipy import constants as const

pi, hbar, e = np.pi, const.hbar, const.e
m0, eps0, kB = const.m_e, const.epsilon_0, const.k


def angular_integrals(s):
    """Iq and It by quadrature; phi = theta/2 = s*(exp(u)-1) resolves the peak."""
    top = np.log1p(pi / (2 * s))

    def integrand(u, transport):
        x = np.sin(s * np.expm1(u))
        weight = 2 * x * x if transport else 1.0
        return 2 * s * np.exp(u) * weight / (x + s) ** 2
    return [quad(integrand, 0, top, args=(t,), epsabs=0, epsrel=1e-11,
                 limit=300)[0] for t in (False, True)]


def closed_FK(s):
    if s < 1:
        F = np.arccosh(1 / s) / np.sqrt(1 - s * s)
    else:
        F = np.arccos(1 / s) / np.sqrt(s * s - 1)
    return F, (1 - s * s * F) / (s * (1 - s * s))


def closed_integrals(s):
    F, K = closed_FK(s)
    return 2 * K, 2 * pi - 8 * s * F + 4 * s * s * K


def closed_ratio(s):
    Iq, It = closed_integrals(s)
    return Iq / It


def weak_next(s):
    return 1 / (pi * s) + (4 * np.log(2 / s) - 2) / pi**2


def strong_next(s):
    return 1 + 4 / (3 * pi * s)


# --- closed forms against quadrature
for s in (0.03, 0.4, 0.9, 1.5, 8.0):
    assert np.allclose(closed_integrals(s), angular_integrals(s), rtol=1e-7)
    F_num = quad(lambda p: 1 / (s + np.sin(p)), 0, pi / 2, epsabs=1e-11)[0]
    assert abs(closed_FK(s)[0] / F_num - 1) < 1e-8

# --- the two limits and their first corrections, from quadrature
Iq, It = angular_integrals(1e-5)
assert abs(Iq * 1e-5 / 2 - 1) < 1e-3 and abs(It / (2 * pi) - 1) < 1e-3
assert abs(Iq / It * pi * 1e-5 - 1) < 1e-3
Iq, It = angular_integrals(1e-4)
excess = Iq / It - 1 / (pi * 1e-4)
assert abs(excess / (weak_next(1e-4) - 1 / (pi * 1e-4)) - 1) < 4e-3
Iq, It = angular_integrals(1e3)
assert abs(Iq / It - 1) < 1e-3
assert abs((Iq / It - 1) * 1e3 / (4 / (3 * pi)) - 1) < 5e-3
assert abs((pi - 1e6 * Iq) * 1e3 / 4 - 1) < 5e-3
assert abs((pi - 1e6 * It) * 1e3 / (16 / 3) - 1) < 5e-3

# --- ratio exceeds one and falls steadily with s
scan = np.array([closed_ratio(s) for s in np.geomspace(0.01, 50, 90)])
assert np.all(scan > 1) and np.all(np.diff(scan) < 0)

# --- Boltzmann collision matrix on the Fermi circle
for s in (0.1, 2.0):
    count = 1200
    angle = 2 * pi * np.arange(count) / count
    half = np.abs(np.sin((angle[:, None] - angle[None, :]) / 2))
    W = (2 * pi / count) / (half + s) ** 2
    collision = np.diag(W.sum(axis=1)) - W
    drive = np.cos(angle)
    relaxed = collision @ drive
    rate_t = relaxed @ drive / (drive @ drive)
    assert np.allclose(relaxed, rate_t * drive, atol=1e-8)
    assert abs(W[0].sum() / rate_t / closed_ratio(s) - 1) < 1e-3


# --- static polarizability over density of states, kF = 1, small damping
def polarizability(q, damping=0.01):
    k = (np.arange(1000) + 0.5) / 1000
    phi = 2 * pi * np.arange(4000) / 4000
    total = 0.0
    for kk in k:
        z = q * q + 2 * kk * q * np.cos(phi) + 1j * damping
        total += kk * np.mean((1 / z).real) * 2 * pi / 1000
    return 2 / pi * total


pol = {q: polarizability(q) for q in (0.7, 1.5, 3.0)}
assert abs(pol[0.7] - 1) < 0.03 and abs(pol[1.5] - 1) < 0.03
assert abs(pol[3.0] - (1 - np.sqrt(1 - 4 / 9))) < 0.01

# --- example channels: Si inversion layer, GaAs well, InSb well (rough values)
names = ["Si", "GaAs", "InSb"]
mass = np.array([0.19, 0.067, 0.014])
eps_r = np.array([7.8, 12.9, 16.8])      # Si: mean of Si and its oxide
g = np.array([4, 2, 2])
n = np.array([10.0, 3.0, 3.0]) * 1e15    # electrons, 1/m2
n_imp = np.array([10.0, 1.0, 1.0]) * 1e14    # impurities, 1/m2
width = np.array([3.0, 20.0, 20.0]) * 1e-9   # Si: mean depth; wells: width
setback = np.array([2.0, 20.0, 20.0]) * 1e-9
gap_InSb = 0.24 * e

m = mass * m0
aB = 4 * pi * eps0 * eps_r * hbar**2 / (m * e**2)
kF = np.sqrt(4 * pi * n / g)
qTF = g / aB
s_ch = qTF / (2 * kF)
EF = (hbar * kF) ** 2 / (2 * m)
FK = np.array([closed_FK(s) for s in s_ch])
integrals = np.array([closed_integrals(s) for s in s_ch])
ratio = integrals[:, 0] / integrals[:, 1]
prefactor = 4 * pi * hbar * n_imp * s_ch**2 / (g**2 * m)
tau_q = 1 / (prefactor * integrals[:, 0])
tau_t = 1 / (prefactor * integrals[:, 1])
mobility = e * tau_t / m * 1e4

# --- golden rule over the k' plane with a narrow Gaussian for energy delta
for i in range(3):
    sigma = 0.002 * EF[i]
    kp = kF[i] * np.linspace(0.99, 1.01, 401)
    th = (np.arange(3000) + 0.5) * 2 * pi / 3000
    kk, tt = np.meshgrid(kp, th, indexing="ij")
    q = np.sqrt(kk**2 + kF[i]**2 - 2 * kk * kF[i] * np.cos(tt))
    screening = e**2 / (2 * eps0 * eps_r[i]) * g[i] * m[i] / (2 * pi * hbar**2)
    V = e**2 / (2 * eps0 * eps_r[i] * (q + screening))
    dE = (hbar * kk) ** 2 / (2 * m[i]) - EF[i]
    delta = np.exp(-dE**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * pi))
    cell = kk * (kp[1] - kp[0]) * (th[1] - th[0]) / (4 * pi**2)
    base = 2 * pi / hbar * n_imp[i] * V**2 * delta * cell
    assert abs(base.sum() * tau_q[i] - 1) < 0.01
    assert abs((base * (1 - np.cos(tt))).sum() * tau_t[i] - 1) < 0.01

# --- sizes of neglected effects
node, wt = np.polynomial.legendre.leggauss(80)
theta, wt = pi * (node + 1) / 2, wt * pi / 2


def ratio_of(potential):
    p2 = potential**2
    return np.sum(wt * p2) / np.sum(wt * p2 * (1 - np.cos(theta)))


def form_factors(i, q):
    """Impurity-electron and electron-electron thickness factors.

    Si uses one mean permittivity and omits the image charge in the oxide,
    which would lower its ratio from 1.40 to about 1.28.
    """
    if names[i] == "Si":                 # Fang-Howard density, impurity at z=0
        b = 3 / width[i]
        edge = np.linspace(0, 25 / b, 401)
        z = (edge[1:] + edge[:-1]) / 2
        rho = z**2 * np.exp(-b * z)
    else:                                # sine-well density, impurity at centre
        edge = np.linspace(-width[i] / 2, width[i] / 2, 401)
        z = (edge[1:] + edge[:-1]) / 2
        rho = np.cos(pi * z / width[i]) ** 2
    rho = rho / rho.sum()
    gap = np.abs(z[:, None] - z[None, :])
    P = np.array([rho @ np.exp(-a * np.abs(z)) for a in q])
    H = np.array([rho @ np.exp(-a * gap) @ rho for a in q])
    return P, H


b_Si = 3 / width[0]
q_test = np.array([0.1, 0.3]) * b_Si
P_test, H_test = form_factors(0, q_test)
y = q_test / b_Si
assert np.allclose(P_test, (1 + y) ** -3, rtol=2e-3)
assert np.allclose(H_test, (8 + 9*y + 3*y*y) / (8 * (1 + y)**3), rtol=2e-3)

thick, hubbard, remote, unitary, phase0 = [], [], [], [], []
for i in range(3):
    q = 2 * kF[i] * np.sin(theta / 2)
    assert abs(ratio_of(1 / (q + qTF[i])) / ratio[i] - 1) < 1e-6
    P, H = form_factors(i, q)
    thick.append(ratio_of(P / (q + qTF[i] * H)))
    local = q / (g[i] * np.sqrt(q**2 + kF[i]**2))
    hubbard.append(ratio_of(1 / (q + qTF[i] * (1 - local))))
    remote.append(ratio_of(np.exp(-q * setback[i]) / (q + qTF[i])))
    grid = 2 * pi * np.arange(8192) / 8192
    born = pi / g[i] * s_ch[i] / (np.sin(grid / 2) + s_ch[i])
    shift = np.fft.fft(born).real / 8192
    step = shift - np.roll(shift, -1)
    born_ratio = 2 * np.sum(shift**2) / np.sum(step**2)
    assert abs(born_ratio / ratio[i] - 1) < 1e-3
    assert abs(shift[0] / (2 * s_ch[i] * FK[i, 0] / g[i]) - 1) < 1e-3
    # full amplitude from the Born phases, to check the partial-wave sums;
    # exact phases differ in size for attractive and repulsive impurities
    amp = np.fft.fft(np.exp(1j * shift) * np.sin(shift))
    direct = np.sum(abs(amp)**2) / np.sum(abs(amp)**2 * (1 - np.cos(grid)))
    uni = 2 * np.sum(np.sin(shift)**2) / np.sum(np.sin(step)**2)
    assert abs(direct / uni - 1) < 1e-8
    unitary.append(uni)
    phase0.append(shift[0])

# nonparabolic InSb: E(1+E/gap) = (hbar k)^2/2m, with and without band mixing.
# Confinement energy is left out; in the 20 nm well it raises the mass factor
# to about 1.7 and lowers the thin-layer ratio without mixing to about 2.9.
mass_factor = np.sqrt(1 + 4 * EF[2] / gap_InSb)
E_np = gap_InSb * (mass_factor - 1) / 2
p_weight = E_np / (gap_InSb + 2 * E_np)
q = 2 * kF[2] * np.sin(theta / 2)
heavy = 1 / (q + qTF[2] * mass_factor)
ratio_heavy = ratio_of(heavy)
ratio_mixed = ratio_of(heavy * (1 - p_weight * (1 - np.cos(theta))))

# thermal long-wave screening at fixed density, checked by differentiation
T_room, T_cold = 300.0, 4.2
screen_room = 1 - np.exp(-EF / (kB * T_room))
for i in range(3):
    f = EF[i] / (kB * T_room)
    mu = np.log(np.expm1(f))
    slope = (np.logaddexp(0, mu + 1e-4) - np.logaddexp(0, mu - 1e-4)) / 2e-4
    assert abs(slope / screen_room[i] - 1) < 1e-6
spacing = 3 * (hbar * pi / width[1:]) ** 2 / (2 * m[1:])


def row(label, values, fmt="{:10.4g}"):
    print(f"{label:38s}" + " ".join(fmt.format(v) for v in values))


print("Ratio tau_t/tau_q (no unit) against s = qTF/(2kF)")
print("  s | full | 1/(pi s) | weak+next | 1+4/(3 pi s)")
for s in (0.001, 0.01, 0.1, 0.5, 2.0, 10.0, 100.0):
    Iq, It = angular_integrals(s)
    print(f"{s:7.3f} {Iq/It:10.4f} {1/(pi*s):10.4f} "
          f"{weak_next(s):10.4f} {strong_next(s):10.4f}")
print("Polarizability/D at q/kF = 0.7, 1.5, 3.0:",
      " ".join(f"{v:.3f}" for v in pol.values()))
row("Channel", names, "{:>10s}")
row("mass (m0)", mass)
row("relative permittivity", eps_r)
row("degeneracy g", g)
row("electron density (1e11 cm-2)", n / 1e15)
row("impurity density (1e10 cm-2)", n_imp / 1e14)
row("effective Bohr radius (nm)", aB * 1e9)
row("kF (1/nm)", kF * 1e-9)
row("qTF (1/nm)", qTF * 1e-9)
row("s = qTF/(2kF)", s_ch)
row("Fermi energy (meV)", EF / e * 1e3)
row("F(s)", FK[:, 0])
row("K(s)", FK[:, 1])
row("Iq", integrals[:, 0])
row("It", integrals[:, 1])
row("tau_q (ps)", tau_q * 1e12)
row("tau_t (ps)", tau_t * 1e12)
row("mobility (cm2/Vs)", mobility, "{:10.0f}")
row("ratio tau_t/tau_q", ratio)
row("  weak leading 2kF/(pi qTF)", 1 / (pi * s_ch))
row("  strong 1+4/(3 pi s)", strong_next(s_ch))
print("Neglected effects: ratio tau_t/tau_q when included")
row("Si mean depth / well width (nm)", width * 1e9)
row("  with thickness (Si: no oxide image)", thick)
row("  with Hubbard local field", hubbard)
row("largest Born phase shift (rad)", phase0)
row("  with unitarized Born phases", unitary)
row("impurity set-back (nm)", setback * 1e9)
row("  with set-back impurities", remote)
row("kT/EF at 4.2 K", kB * T_cold / EF)
row("kT/EF at 300 K", kB * T_room / EF)
row("qTF(300 K)/qTF(0), q->0", screen_room)
row("broadening hbar/(tau_q EF)", hbar / (tau_q * EF))
row("GaAs, InSb parabolic subband gap (meV)", spacing / e * 1e3)
print(f"InSb gap used: {gap_InSb/e:.2f} eV")
print(f"InSb mass factor at EF without confinement: {mass_factor:.3f}")
print(f"InSb p-type weight at EF without confinement: {p_weight:.3f}")
print(f"InSb ratio, nonparabolic mass: {ratio_heavy:.3f}")
print(f"InSb ratio, also band mixing (rough): {ratio_mixed:.3f}")
print("tests ok")
```

It prints:

```
Ratio tau_t/tau_q (no unit) against s = qTF/(2kF)
  s | full | 1/(pi s) | weak+next | 1+4/(3 pi s)
  0.001   321.2119   318.3099   321.1878   425.4132
  0.010    33.8878    31.8310    33.7757    43.4413
  0.100     4.5905     3.1831     4.1946     5.2441
  0.500     1.7837     0.6366     0.9958     1.8488
  2.000     1.2062     0.1592    -0.0435     1.2122
 10.000     1.0422     0.0318    -0.8231     1.0424
100.000     1.0042     0.0032    -1.7849     1.0042
Polarizability/D at q/kF = 0.7, 1.5, 3.0: 0.992 0.995 0.255
Channel                                       Si       GaAs       InSb
mass (m0)                                   0.19      0.067      0.014
relative permittivity                        7.8       12.9       16.8
degeneracy g                                   4          2          2
electron density (1e11 cm-2)                  10          3          3
impurity density (1e10 cm-2)                  10          1          1
effective Bohr radius (nm)                 2.172      10.19       63.5
kF (1/nm)                                 0.1772     0.1373     0.1373
qTF (1/nm)                                 1.841     0.1963     0.0315
s = qTF/(2kF)                              5.194     0.7149     0.1147
Fermi energy (meV)                           6.3      10.72       51.3
F(s)                                      0.2702      1.238      2.874
K(s)                                     0.04661      1.051        8.5
Iq                                       0.09321      2.101         17
It                                       0.08625      1.349      4.093
tau_q (ps)                                0.8309      1.716      1.721
tau_t (ps)                                 0.898      2.672      7.148
mobility (cm2/Vs)                           8313      70134     898044
ratio tau_t/tau_q                          1.081      1.557      4.154
  weak leading 2kF/(pi qTF)              0.06128     0.4453      2.775
  strong 1+4/(3 pi s)                      1.082      1.594        4.7
Neglected effects: ratio tau_t/tau_q when included
Si mean depth / well width (nm)                3         20         20
  with thickness (Si: no oxide image)      1.403      2.149      7.849
  with Hubbard local field                 1.012      1.447       4.07
largest Born phase shift (rad)            0.7017     0.8852     0.3297
  with unitarized Born phases              1.068      1.451      4.104
impurity set-back (nm)                         2         20         20
  with set-back impurities                 1.613      42.18       97.6
kT/EF at 4.2 K                           0.05745    0.03377   0.007055
kT/EF at 300 K                             4.104      2.412      0.504
qTF(300 K)/qTF(0), q->0                   0.2163     0.3394     0.8625
broadening hbar/(tau_q EF)                0.1257    0.03579   0.007456
GaAs, InSb parabolic subband gap (meV)     42.09      201.4
InSb gap used: 0.24 eV
InSb mass factor at EF without confinement: 1.362
InSb p-type weight at EF without confinement: 0.133
InSb ratio, nonparabolic mass: 3.355
InSb ratio, also band mixing (rough): 4.366
tests ok
```
